# Peak Active Density of Random Dopants Deactivated by Neighbours in Silicon: a numerical check

```python
"""
Result under test: if every site holds a dopant independently with
probability x, and a dopant is active only when its z neighbouring sites
hold no dopant, the active density is n = N_s x (1-x)^z. It has one maximum,
at x = 1/(z+1), of height N_s z^z/(z+1)^(z+1).
N_s: density of sites; x: total dopant site fraction; z: neighbour number.
Silicon: diamond lattice, z = 16 (first and second neighbour shells).
Energies are in eV, densities in cm^-3, lengths in nm unless noted.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import expit
from scipy.stats import binom

rng = np.random.default_rng(12345)


def active_fraction_of_sites(x, z):
    return x * (1 - x) ** z


def peak_height(z):
    return (z / (z + 1)) ** z / (z + 1)


def maximise(function, low, high):
    found = minimize_scalar(lambda x: -function(x), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-10})
    return found.x, -found.fun


# ---- Full enumeration of a ring of 11 sites with 4 neighbours per site ----
ring_sites, ring_z = 11, 4
codes = np.arange(2 ** ring_sites)
ring = (codes[:, None] >> np.arange(ring_sites)) & 1


def isolated_on_ring(filling):
    near = sum(np.roll(filling, s, axis=1) for s in (-2, -1, 1, 2))
    return ((filling == 1) & (near == 0)).sum(axis=1)


ring_isolated = isolated_on_ring(ring)
ring_dopants = ring.sum(axis=1)
with_dopant, without_dopant = ring.copy(), ring.copy()
with_dopant[:, 0], without_dopant[:, 0] = 1, 0
ring_change = isolated_on_ring(with_dopant) - isolated_on_ring(without_dopant)


def ring_average(values, x):
    weight = x ** ring_dopants * (1 - x) ** (ring_sites - ring_dopants)
    return np.sum(weight * values)


for x in (0.05, 0.2, 0.45, 0.8):
    mean = ring_average(ring_isolated, x) / ring_sites
    assert abs(mean - active_fraction_of_sites(x, ring_z)) < 1e-12
    slope = (1 - x) ** (ring_z - 1) * (1 - (ring_z + 1) * x)
    assert abs(ring_average(ring_change, x) - slope) < 1e-12
ring_peak, ring_top = maximise(
    lambda x: ring_average(ring_isolated, x) / ring_sites, 0.01, 0.9)
assert abs(ring_peak - 1 / (ring_z + 1)) < 1e-5
assert abs(ring_top - peak_height(ring_z)) < 1e-10

# ---- Diamond lattice: positions in quarters of the cubic lattice constant ----
fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
basis = np.vstack([fcc, fcc + 1])
shifts = [(i, j, k) for i in (-1, 0, 1) for j in (-1, 0, 1)
          for k in (-1, 0, 1)]


def neighbours_of(b):
    """List (squared distance, basis index, cell shift) around one site."""
    out = []
    for c in range(8):
        for s in shifts:
            d2 = int(np.sum((basis[c] + 4 * np.array(s) - basis[b]) ** 2))
            if 0 < d2 <= 11:
                out.append((d2, c, s))
    return out


around = [neighbours_of(b) for b in range(8)]
shell_d2 = sorted({entry[0] for entry in around[0]})
shell_count = [sum(e[0] == d2 for e in around[0]) for d2 in shell_d2]
for b in range(8):
    assert [sum(e[0] == d2 for e in around[b])
            for d2 in shell_d2] == shell_count
z = shell_count[0] + shell_count[1]
assert z == 16

edge = 14
cells = edge ** 3
sites = 8 * cells
cell_xyz = np.indices((edge, edge, edge)).reshape(3, -1)
table = np.empty((8, z, cells), dtype=np.intp)
for b in range(8):
    near = [e for e in around[b] if e[0] <= shell_d2[1]]
    for row, (_, c, s) in enumerate(near):
        i, j, k = (cell_xyz + np.array(s)[:, None]) % edge
        table[b, row] = c * cells + (i * edge + j) * edge + k


def count_neighbours(filled):
    return filled[table].sum(axis=1, dtype=np.int8).ravel()


# ---- Random filling: dopants with no and with exactly one neighbour ----
x_peak = 1 / (z + 1)
for x in (0.02, x_peak, 0.12):
    none = one = total = 0
    for _ in range(60):
        filled = (rng.random(sites) < x).astype(np.int8)
        near = count_neighbours(filled)[filled == 1]
        none += np.sum(near == 0)
        one += np.sum(near == 1)
        total += near.size
    p_none, p_one = none / total, one / total
    assert abs(p_none / (1 - x) ** z - 1) < 0.04
    assert abs(p_one / (z * x * (1 - x) ** (z - 1)) - 1) < 0.04
    if x == x_peak:
        sampled_none, sampled_one = p_none, p_one
assert abs(sampled_none / sampled_one - 1) < 0.04

# ---- Peak position, height, bounds and flatness ----
for zz in (1, 4, 16, 28):
    where, top = maximise(lambda x: x * binom.pmf(0, zz, x), 1e-4, 0.95)
    assert abs(where * (zz + 1) - 1) < 1e-4
    assert abs(top / peak_height(zz) - 1) < 1e-8
for zz in range(1, 101):
    assert 1 / (np.e * (zz + 1)) < peak_height(zz) < 1 / (np.e * zz)
step = 1e-4
logs = [np.log(active_fraction_of_sites(x_peak + d, z))
        for d in (-step, 0, step)]
curvature = (logs[0] - 2 * logs[1] + logs[2]) / step ** 2
assert abs(curvature / (-(z + 1) ** 3 / z) - 1) < 1e-3
dose_error = 0.2
loss_low, loss_high = [
    1 - active_fraction_of_sites(x_peak * (1 + e), z) / peak_height(z)
    for e in (-dose_error, dose_error)]
loss_quadratic = (z + 1) * dose_error ** 2 / (2 * z)
assert abs(0.5 * (loss_low + loss_high) / loss_quadratic - 1) < 0.1

# ---- Silicon numbers ----
a_metre = const.value("lattice parameter of silicon")
a_nm = a_metre * 1e9
site_density = 8 / (a_metre * 100) ** 3
distances = [a_nm * np.sqrt(d2) / 4 for d2 in shell_d2]
total_peak = site_density * x_peak
active_peak = site_density * peak_height(z)

# ---- Neglected: a dopant with one neighbour gives part of a carrier ----
share = 0.5
x_share, top_share = maximise(
    lambda x: x * (binom.pmf(0, z, x) + share * binom.pmf(1, z, x)),
    1e-3, 0.5)

# ---- Neglected: pair energy during the anneal (lattice-gas sampling) ----
anneal_K = 1300.0
kT = const.k * anneal_K / const.e


def sample_lattice_gas(pair_energy, activity, x_start):
    """Heat-bath sampling; sites of one basis index never are neighbours."""
    weight = activity * np.exp(-pair_energy * np.arange(z + 1) / kT)
    fill_probability = weight / (1 + weight)
    filled = (rng.random(sites) < x_start).astype(np.int8)
    dopants = isolated = lonely_empty = 0
    for sweep in range(200):
        for b in range(8):
            near = filled[table[b]].sum(axis=0, dtype=np.int8)
            filled[b * cells:(b + 1) * cells] = (
                rng.random(cells) < fill_probability[near])
        if sweep >= 40 and sweep % 2 == 0:
            alone = count_neighbours(filled) == 0
            dopants += int(filled.sum())
            isolated += int(np.sum(alone & (filled == 1)))
            lonely_empty += int(np.sum(alone & (filled == 0)))
    # With no filled neighbour the pair energy cannot enter this ratio.
    assert abs(isolated / lonely_empty / activity - 1) < 0.05
    return dopants / (80 * sites), isolated / dopants


def lattice_gas_peak(pair_energy):
    boltzmann = np.exp(-pair_energy / kT)
    guess = 1 / (1 + z * boltzmann)
    points = []
    for factor in (0.4, 0.7, 1.0, 1.3, 1.7):
        x = factor * guess
        activity = x / (1 - x) * np.exp(z * x * (1 - boltzmann))
        points.append(sample_lattice_gas(pair_energy, activity, x))
    xs, fractions = np.array(points).T
    # The active fraction tends to 1 at low x: no constant term in its log.
    powers = np.vstack([xs, xs ** 2, xs ** 3]).T
    coeff = np.linalg.lstsq(powers, np.log(fractions), rcond=None)[0]
    grid = np.linspace(xs.min(), xs.max(), 4001)
    curve = grid * np.exp(coeff[0] * grid + coeff[1] * grid ** 2
                          + coeff[2] * grid ** 3)
    best = int(np.argmax(curve))
    assert 0 < best < grid.size - 1
    return grid[best], curve[best]


pair_energies = (-0.02, 0.0, 0.02, 0.10)
gas = {w: lattice_gas_peak(w) for w in pair_energies}
assert abs(gas[0.0][0] / x_peak - 1) < 0.08
assert abs(gas[0.0][1] / peak_height(z) - 1) < 0.03
assert gas[-0.02][1] < gas[0.0][1] < gas[0.02][1] < gas[0.10][1]

permittivity = 11.7
coulomb = const.e / (4 * np.pi * const.epsilon_0 * permittivity
                     * distances[1] * 1e-9)

# ---- Neglected: degeneracy of the carriers at the peak ----
mass_ratio = 1.08
mass = mass_ratio * const.m_e
n_si = active_peak * 1e6
fermi = (const.hbar ** 2 * (3 * np.pi ** 2 * n_si) ** (2 / 3)
         / (2 * mass) / const.e)
kT_room = const.k * 300 / const.e
prefactor = (2 * mass * const.e / const.hbar ** 2) ** 1.5 / (2 * np.pi ** 2)
integral = quad(lambda E: np.sqrt(E) * expit((fermi - E) / kT_room),
                0, fermi + 40 * kT_room, points=[fermi], limit=200)[0]
assert abs(prefactor * integral / n_si - 1) < 0.01

# ---- Output ----
print(f"silicon lattice constant: {a_nm:.4f} nm")
print(f"site density: {site_density:.3e} cm^-3")
for number, (count, r) in enumerate(zip(shell_count, distances), 1):
    print(f"shell {number}: {count} sites at {r:.3f} nm")
print(f"neighbour number z (shells 1 and 2): {z}")
print(f"peak site fraction: {x_peak:.5f} = {100 * x_peak:.2f} percent")
print(f"total dopant density at peak: {total_peak:.3e} cm^-3")
print(f"active fraction of dopants at peak: {(1 - x_peak) ** z:.4f}")
print(f"active fraction of sites at peak: {peak_height(z):.5f}")
print(f"peak active density: {active_peak:.3e} cm^-3")
print(f"lower bound 1/(e(z+1)): {1 / (np.e * (z + 1)):.5f}")
print(f"upper bound 1/(e z): {1 / (np.e * z):.5f}")
print(f"sampled share with no neighbour at peak: {sampled_none:.3f}")
print(f"sampled share with one neighbour at peak: {sampled_one:.3f}")
print("total (cm^-3), active (cm^-3), active fraction:")
for total in (1e20, 5e20, 1e21, 2e21, total_peak, 5e21, 1e22):
    x = total / site_density
    active = site_density * active_fraction_of_sites(x, z)
    print(f"  {total:.2e}  {active:.2e}  {active / total:.3f}")
print(f"loss at dose 20 percent low: {100 * loss_low:.2f} percent")
print(f"loss at dose 20 percent high: {100 * loss_high:.2f} percent")
print(f"loss by quadratic formula: {100 * loss_quadratic:.2f} percent")
print("range: z, peak site fraction, peak active (cm^-3):")
for zz in np.cumsum(shell_count):
    print(f"  {zz}  {1 / (zz + 1):.4f}  {site_density * peak_height(zz):.2e}")
print(f"carrier share assumed for one-neighbour dopants: {share}")
print(f"  peak site fraction then: {x_share:.4f}")
print(f"  peak active density then: {site_density * top_share:.2e} cm^-3")
print(f"anneal temperature: {anneal_K:.0f} K, kT = {kT:.3f} eV")
print("pair energy (eV), peak site fraction, peak active (cm^-3):")
for w in pair_energies:
    print(f"  {w:+.2f}  {gas[w][0]:.3f}  {site_density * gas[w][1]:.2e}")
print(f"relative permittivity (rough): {permittivity}")
print(f"unscreened ion pair energy, shell 2: {coulomb:.2f} eV")
print(f"density-of-states mass (rough): {mass_ratio} electron masses")
print(f"Fermi energy above band edge at peak (parabolic band): {fermi:.2f} eV")
print(f"Fermi energy over kT at 300 K (parabolic band): {fermi / kT_room:.1f}")
print("all tests passed")
```

It prints:

```
silicon lattice constant: 0.5431 nm
site density: 4.994e+22 cm^-3
shell 1: 4 sites at 0.235 nm
shell 2: 12 sites at 0.384 nm
shell 3: 12 sites at 0.450 nm
neighbour number z (shells 1 and 2): 16
peak site fraction: 0.05882 = 5.88 percent
total dopant density at peak: 2.938e+21 cm^-3
active fraction of dopants at peak: 0.3791
active fraction of sites at peak: 0.02230
peak active density: 1.114e+21 cm^-3
lower bound 1/(e(z+1)): 0.02164
upper bound 1/(e z): 0.02299
sampled share with no neighbour at peak: 0.374
sampled share with one neighbour at peak: 0.382
total (cm^-3), active (cm^-3), active fraction:
  1.00e+20  9.68e+19  0.968
  5.00e+20  4.26e+20  0.851
  1.00e+21  7.24e+20  0.724
  2.00e+21  1.04e+21  0.520
  2.94e+21  1.11e+21  0.379
  5.00e+21  9.25e+20  0.185
  1.00e+22  2.80e+20  0.028
loss at dose 20 percent low: 2.41 percent
loss at dose 20 percent high: 1.88 percent
loss by quadratic formula: 2.13 percent
range: z, peak site fraction, peak active (cm^-3):
  4  0.2000  4.09e+21
  16  0.0588  1.11e+21
  28  0.0345  6.45e+20
carrier share assumed for one-neighbour dopants: 0.5
  peak site fraction then: 0.0837
  peak active density then: 1.79e+21 cm^-3
anneal temperature: 1300 K, kT = 0.112 eV
pair energy (eV), peak site fraction, peak active (cm^-3):
  -0.02  0.053  9.68e+20
  +0.00  0.059  1.11e+21
  +0.02  0.065  1.27e+21
  +0.10  0.084  1.97e+21
relative permittivity (rough): 11.7
unscreened ion pair energy, shell 2: 0.32 eV
density-of-states mass (rough): 1.08 electron masses
Fermi energy above band edge at peak (parabolic band): 0.36 eV
Fermi energy over kT at 300 K (parabolic band): 14.0
all tests passed
```
